\section*{Frost diagrams, convex hulls and Pourbaix boundaries at fixed pH}

\section*{The problem}

A metal M in contact with water can be present as the metal, as dissolved ions and as oxides. A Frost diagram shows their formation energies against oxidation state at one pH. A Pourbaix diagram shows which of them is stable at each pH and electrode potential. The problem is to read the second from the first, and to apply the reading to copper in a polishing or rinsing bath.

Temperature and pressure are fixed. Water and solids have unit activity, and every dissolved species of M is assigned the same activity $a$. This last choice is a convention for drawing the diagram, and part (f) examines what it hides. Potentials $E$ are measured against the standard hydrogen electrode (SHE). Energies per mole are divided by the Faraday constant $F=96.485\ \mathrm{kJ\,mol^{-1}\,V^{-1}}$ and so appear in volts.

For copper take $T=298.15$ K, $a=10^{-4}$ and these rough, rounded standard Gibbs energies of formation $\mu^\circ$ in kJ/mol: Cu 0, Cu$^+$ 50, Cu$^{2+}$ 65, Cu$_2$O $-150$, CuO $-130$, H$_2$O $-240$.

\section*{(a) The energy of a species at a given potential}

\textit{A species has the formula $\mathrm{M}_m\mathrm{O}_w\mathrm{H}_x^{z}$. Balance its formation from the metal and water, and find its Gibbs energy of formation per M atom at given pH and $E$.}

\textbf{Solution.} The $w$ oxygen atoms come from $w$ water molecules. These bring $2w$ hydrogen atoms, of which $x$ stay in the species and $2w-x$ leave as H$^+$. The left side is neutral, so the number of electrons released equals the total positive charge on the right:
\begin{equation}
m\mathrm{M}+w\mathrm{H_2O}\rightarrow \mathrm{M}_m\mathrm{O}_w\mathrm{H}_x^{z}+(2w-x)\mathrm{H^+}+(2w-x+z)\mathrm{e^-}.
\end{equation}
Per M atom, the numbers of electrons and protons released are
\begin{equation}
N=\frac{2w-x+z}{m},\qquad h=\frac{2w-x}{m}.
\end{equation}
$N$ is the mean oxidation state of M: counting O as $-2$ and H as $+1$, the charge is $z=mN-2w+x$, which gives the same $N$.

Next come the chemical potentials. The metal is the reference, with $\mu=0$. With the standard value for H$^+$ set to zero, $\mu_{\mathrm{H^+}}=RT\ln a_{\mathrm{H^+}}=-RT\ln 10\;\mathrm{pH}$. At the SHE, H$^+$ at unit activity and an electron are in equilibrium with $\tfrac12\mathrm{H_2}$ in its standard state. Both H$^+$ and H$_2$ have $\mu=0$ there, so the electron has $\mu=0$ too. Raising the electrode potential by $E$ changes the energy of one mole of electrons, whose charge is $-F$, by $-FE$.

Let $s=1$ for a dissolved species and $s=0$ for a solid. Products minus reactants, divided by $mF$, give the formation energy per M atom in volts:
\begin{equation}
\varphi=\frac{\mu^\circ+sRT\ln a-w\mu_w}{mF}-\frac{RT\ln 10}{F}\,h\,\mathrm{pH}-NE .
\end{equation}
With $k=RT\ln10/F=0.05916$ V this reads
\begin{equation}
\varphi=y-NE,\qquad y=\frac{\mu^\circ+sRT\ln a-w\mu_w}{mF}-k\,h\,\mathrm{pH}. \label{phi}
\end{equation}
The quantity $y$ is the formation energy with the electrons held at the SHE. The points $(N,y)$ form the Frost diagram at this pH.

\section*{(b) Which species can be stable}

\textit{Call a point a vertex of the lower convex hull if it lies strictly below every mixture of the other points that has the same mean $N$. Show that a species is the single stable one over some interval of $E$ if and only if its point is such a vertex.}

\textbf{Solution.} The electrode exchanges electrons freely at potential $E$, and the bath supplies water and H$^+$ at fixed chemical potential. M atoms are conserved. The stable species is therefore the one with the smallest $\varphi$ per M atom. On the diagram, $\varphi_i=y_i-N_iE$ is the height at which a line of slope $E$ through point $i$ meets the axis $N=0$. Minimizing $\varphi$ means pushing a line of slope $E$ up from below until it first touches a point.

Species $i$ is the single winner if $y_i-N_iE<y_j-N_jE$ for every other $j$. There are three cases.
\begin{itemize}
\item If $N_j=N_i$, the condition is $y_i<y_j$: $i$ must be the lowest point of its oxidation state.
\item If $N_j>N_i$, dividing by the positive number $N_j-N_i$ gives $E<(y_j-y_i)/(N_j-N_i)$.
\item If $N_j<N_i$, the condition is $(N_i-N_j)E>y_i-y_j$, or $E>(y_i-y_j)/(N_i-N_j)$.
\end{itemize}
Let $L_i$ be the largest slope from a point on the left to $i$, and $R_i$ the smallest slope from $i$ to a point on the right. Then $i$ wins for
\begin{equation}
L_i<E<R_i ,\label{window}
\end{equation}
and such an interval exists if and only if $L_i<R_i$ and $i$ is the lowest point at its $N$. The lowest oxidation state has no left neighbour, so $L=-\infty$; the highest has $R=+\infty$.

\textit{A winner is a vertex.} Choose $E$ inside the interval (\ref{window}). Mix the other species with fractions $f_j\ge0$, $\sum_j f_j=1$, $\sum_j f_jN_j=N_i$. Since every $\varphi_j>\varphi_i$,
\begin{equation}
\sum_j f_jy_j=\sum_j f_j(\varphi_j+N_jE)=\sum_j f_j\varphi_j+N_iE>\varphi_i+N_iE=y_i .
\end{equation}
The point lies strictly below every such mixture.

\textit{A point that never wins alone is not a vertex.} If another point has the same $N$ and is as low or lower, that point by itself is a mixture not above $i$. Otherwise $L_i\ge R_i$. Let $j$ on the left give the slope $L_i$ and $l$ on the right give $R_i$, and put $p=N_i-N_j>0$ and $q=N_l-N_i>0$. Then $y_j=y_i-L_ip$ and $y_l=y_i+R_iq$. The fractions $q/(p+q)$ of $j$ and $p/(p+q)$ of $l$ have the mean oxidation state
\begin{equation}
\frac{q(N_i-p)+p(N_i+q)}{p+q}=N_i ,
\end{equation}
and the energy
\begin{equation}
\frac{q(y_i-L_ip)+p(y_i+R_iq)}{p+q}=y_i+\frac{pq}{p+q}(R_i-L_i)\le y_i .
\end{equation}
So $i$ lies on or above a chord and is not a vertex. This completes the proof.

If $L_i=R_i$ and no point with the same $N$ lies lower, the point lies inside an edge of the hull. It then ties with the ends of that edge at the single potential $E=L_i$ and is alone nowhere.

\section*{(c) Where one species gives way to the next}

\textit{Find the boundary potentials at fixed pH, and show that no vertex is passed over as $E$ rises.}

\textbf{Solution.} Each $\varphi_i(E)$ is a straight line of slope $-N_i$. There are finitely many lines, so the lowest one changes at finitely many potentials. When $E$ rises through a change, the new winner must fall faster than the old one, and so has the larger $N$. By part (b), the species that win on intervals are the vertices and no others. As $E$ rises they therefore appear in order of increasing $N$, each once.

At the change from vertex $i$ to the next vertex $j$ the energies tie, $y_i-N_iE=y_j-N_jE$, so
\begin{equation}
E_{ij}=\frac{y_j-y_i}{N_j-N_i}. \label{edge}
\end{equation}
This is the slope of the hull edge from $i$ to $j$. No point lies below the line through $i$ and $j$, because at this potential no $\varphi$ is smaller than the tied pair. The domain of $j$ runs from the slope of the edge on its left to that of the edge on its right, so the slopes increase from left to right.

The result covers the boundaries crossed by changing $E$ at fixed pH. A Pourbaix diagram also has vertical lines, between species with equal $N$. There the $NE$ terms cancel, and the boundary is the pH at which the two values of $y$ cross. It marks a change of the lowest point in one column of the Frost diagram, and is not an edge slope.

\section*{(d) Copper at pH 3, 5 and 9}

\textit{Construct the hull at each pH and give the stable species and boundary potentials. Do the boundaries lie where water is stable?}

\textbf{Solution.} For $a=10^{-4}$ the activity term is $RT\ln a/F=-4k=-0.2366$ V. Equation (\ref{phi}) gives, in volts,
\begin{align}
y(\mathrm{Cu^+})&=\frac{50}{96.485}-0.2366=0.2816,\\
y(\mathrm{Cu^{2+}})&=\frac{65}{96.485}-0.2366=0.4370,\\
y(\mathrm{Cu_2O})&=\frac{-150+240}{2\times96.485}-k\,\mathrm{pH}=0.4664-k\,\mathrm{pH},\\
y(\mathrm{CuO})&=\frac{-130+240}{96.485}-2k\,\mathrm{pH}=1.1401-2k\,\mathrm{pH}.
\end{align}
Cu$_2$O has $m=2$, so $N=1$ and $h=1$; CuO has $N=2$ and $h=2$. The metal sits at the origin. Four decimals are kept so that the arithmetic can be followed; rounding of the inputs alone leaves the Cu/Cu$^{2+}$ boundary uncertain by a few mV and the oxide boundaries by roughly 0.01 to 0.04 V. Unrounded tabulated energies move the crossing pH values of part (e) by up to 0.3 units and lower the oxygen line by 15 mV.

\textit{pH 3.} The oxides lie at 0.2889 and 0.7851 V, above the ions of the same oxidation state. The lowest points are thus 0, 0.2816 and 0.4370 V. The chord from Cu to Cu$^{2+}$ passes $N=1$ at $0.4370/2=0.2185$ V, below Cu$^+$. The vertices are Cu and Cu$^{2+}$, with one boundary at 0.2185 V. The potentials of the single steps are 0.2816 V for $0/{+1}$ and $0.4370-0.2816=0.1555$ V for ${+1}/{+2}$. They decrease, which is the mark of a point above the hull, and neither is a boundary.

\textit{pH 5.} Cu$_2$O has come down to 0.1706 V, below the chord, while CuO at 0.5485 V is still above Cu$^{2+}$. The vertices are Cu, Cu$_2$O and Cu$^{2+}$. The boundaries are 0.1706 V and $0.4370-0.1706=0.2664$ V.

\textit{pH 9.} Now Cu$_2$O is at $-0.0660$ V and CuO at 0.0752 V. The vertices are Cu, Cu$_2$O and CuO, with boundaries at $-0.0660$ V and $0.0752+0.0660=0.1412$ V.

Minimizing $\varphi$ directly along a scan of $E$, without constructing a hull, gives the same species and the same potentials at all three pH values, as the numerical output shows.

Water is reduced to hydrogen at 1 bar below $E=-k\,\mathrm{pH}$. It is oxidized by $2\mathrm{H_2O}\rightarrow\mathrm{O_2}+4\mathrm{H^+}+4\mathrm{e^-}$ above the potential at which $-2\mu_w-4Fk\,\mathrm{pH}-4FE=0$, that is
\begin{equation}
E=-\frac{\mu_w}{2F}-k\,\mathrm{pH}.
\end{equation}
The window runs from $-0.177$ to 1.066 V at pH 3, from $-0.296$ to 0.948 V at pH 5, and from $-0.532$ to 0.711 V at pH 9. All the copper boundaries lie inside it.

\section*{(e) Moving the pH}

\textit{How does a boundary move with pH? At what pH does Cu$_2$O become a vertex, and when does CuO replace Cu$^{2+}$? Does the choice of hydrogen reference matter?}

\textbf{Solution.} At fixed $a$ and $T$, equation (\ref{phi}) gives $dy/d\mathrm{pH}=-kh$. Differentiating (\ref{edge}),
\begin{equation}
\frac{dE_{ij}}{d\mathrm{pH}}=-k\,\frac{h_j-h_i}{N_j-N_i}.
\end{equation}
The boundary Cu/Cu$^{2+}$ is flat, because neither species carries oxygen. Cu/Cu$_2$O and Cu$_2$O/CuO both fall by $k=0.059$ V per pH unit. Cu$_2$O/Cu$^{2+}$ has $h_j-h_i=-1$ and $N_j-N_i=1$, so it rises by the same amount: oxidizing Cu$_2$O to the ion consumes H$^+$, and less H$^+$ makes this harder.

Cu$_2$O becomes a vertex when it drops through the chord from Cu to Cu$^{2+}$:
\begin{equation}
0.4664-k\,\mathrm{pH}=\tfrac12(0.4370)\quad\Rightarrow\quad \mathrm{pH}=\frac{0.2479}{0.05916}=4.19 .
\end{equation}
There the three boundaries among Cu, Cu$_2$O and Cu$^{2+}$ meet, at 0.2185 V. CuO replaces Cu$^{2+}$ when their ordinates are equal:
\begin{equation}
1.1401-2k\,\mathrm{pH}=0.4370\quad\Rightarrow\quad \mathrm{pH}=\frac{0.7031}{0.11832}=5.94 ,
\end{equation}
which is a vertical line of the Pourbaix diagram. Cu$_2$O also passes below Cu$^+$, at $\mathrm{pH}=(0.4664-0.2816)/k\approx3.1$. Both points are then above the hull, so this crossing leaves no line on the diagram.

A reversible hydrogen electrode in the same bath sits at $-k\,\mathrm{pH}$ against the SHE, so potentials measured against it are $E'=E+k\,\mathrm{pH}$. Substituting $E=E'-k\,\mathrm{pH}$,
\begin{equation}
\varphi=y-N(E'-k\,\mathrm{pH})=(y+Nk\,\mathrm{pH})-NE' .
\end{equation}
The new ordinate is $y'=y+Nk\,\mathrm{pH}$. This shears the diagram: $\varphi$ is unchanged, so the vertices are too, and every edge slope grows by $k\,\mathrm{pH}$.

\section*{(f) What it means to lie above the hull}

\textit{At pH 3, Cu$^+$ lies above the hull. What does it tend to do, and how much of it remains? Does the answer depend on $a$?}

\textbf{Solution.} The height of Cu$^+$ above the chord is $d=0.2816-0.2185=0.0631$ V. For $2\mathrm{Cu^+}\rightarrow\mathrm{Cu}+\mathrm{Cu^{2+}}$, with both ions at activity $a$, the electrons cancel and
\begin{equation}
\frac{\Delta G}{F}=0+y(\mathrm{Cu^{2+}})-2y(\mathrm{Cu^+})=-2d=-0.126\ \mathrm{V}.
\end{equation}
Cu$^+$ at this activity disproportionates, releasing $Fd=6.1$ kJ per mole of Cu$^+$.

The reaction stops before Cu$^+$ is used up, because its energy falls as it becomes dilute. Let Cu and Cu$^{2+}$ at activity $a$ be in equilibrium, so that $E$ is the edge slope 0.2185 V, and let Cu$^+$ have activity $a_1$. Its ordinate is then $y(\mathrm{Cu^+})+(RT/F)\ln(a_1/a)$. Equilibrium with the metal, for which $\varphi=0$, requires
\begin{equation}
y(\mathrm{Cu^+})+\frac{RT}{F}\ln\frac{a_1}{a}-E=0 .
\end{equation}
Since $y(\mathrm{Cu^+})-E=d$,
\begin{equation}
a_1=a\,e^{-Fd/RT}=10^{-4}\times10^{-0.0631/0.05916}=8.6\times10^{-6}.
\end{equation}
This is 9\% of $a$. Solving the mass-action condition of the disproportionation numerically gives the same activity. Beside copper metal and Cu$^{2+}$ at activity $a$, Cu$^+$ is thus a minority species, and its height above the hull says how small a minority. This holds at the edge potential. Below 0.1555 V, where $\varphi(\mathrm{Cu^+})<\varphi(\mathrm{Cu^{2+}})$, the metal is stable and both ions are scarcer still, but Cu$^+$ is the more abundant of the two.

The activity itself changes the hull. Writing $\log_{10}a$ explicitly,
\begin{equation}
d=\frac{50}{F}+k\log_{10}a-\frac12\left(\frac{65}{F}+k\log_{10}a\right)=0.1814+\frac{k}{2}\log_{10}a ,
\end{equation}
with energies in kJ/mol and $d$ in volts. The height vanishes at $\log_{10}a=-0.3628/0.05916=-6.1$. Below $a\approx7\times10^{-7}$, Cu$^+$ is itself a vertex, provided the pH is low enough (below 5 suffices) for Cu$_2$O to lie above it. Dilution favours the side with more dissolved ions, here two Cu$^+$ against one Cu$^{2+}$. A Frost diagram drawn for unit activity therefore cannot settle which ions are stable in a very dilute bath.

\section*{(g) A real bath}

\textit{Estimate how far complexing agents, a warm pad, fresh precipitates, ionic strength and errors in the data move the boundaries. Which matters most at pH 9?}

\textbf{Solution.} \textit{Complexing.} Let an ion bind $n$ ligands of free concentration $c$ (in mol/L) with stability constant $\beta$. If the complex has activity $a$, the bare ion has activity $a/(\beta c^n)$. The two are in equilibrium, so the ordinate of the complex lies below that of the bare ion at activity $a$ by $(RT/F)\ln(\beta c^n)=k\log_{10}(\beta c^n)$.

Take 0.1 mol/L total ammonia with a rough p$K_a$ of 9, which leaves $c=0.05$ mol/L free at pH 9. The copper, at about $10^{-4}$ mol/L, binds little of it. With rough constants $10^{11}$ for Cu(NH$_3)_2^+$ and $10^{13}$ for Cu(NH$_3)_4^{2+}$, the lowerings are
\begin{align}
k\log_{10}(10^{11}\times0.05^2)&=0.497\ \mathrm{V},\\
k\log_{10}(10^{13}\times0.05^4)&=0.461\ \mathrm{V}.
\end{align}
The complexes lie at $0.2816-0.497=-0.215$ V and $0.4370-0.461=-0.024$ V. Both are below the oxides of the same oxidation state, at $-0.066$ and 0.075 V. The vertices are now Cu and the two complexes, with boundaries at $-0.215$ and 0.191 V. With these constants both oxides have left the diagram at this pH. Cu$_2$O leaves by a wide margin, CuO by a narrow one: the Cu(II) complex must be lowered by more than $0.4370-0.0752=0.362$ V, which needs $\log_{10}\beta>11.3$ at $c=0.05$ mol/L, and $\log_{10}\beta>11.9$ if the p$K_a$ is 9.25. Tabulated values run from about 11.8 in dilute solution to about 13 in concentrated salt, so in a dilute bath CuO can remain the upper vertex.

\textit{Temperature.} At 323.15 K, with pH 9 and $a$ held fixed, $k$ grows in proportion to $T$. Both oxide boundaries then fall by $9\times0.05916\times25/298.15=0.0446$ V. The reaction entropy adds to this. Rough entropies in J/(mol K) are Cu 33, Cu$_2$O 93, CuO 43, H$_2$O 70 and $\tfrac12$H$_2$ 65; the last enters because the SHE is the reference at each temperature. Per electron, the entropy changes are
\begin{align}
\mathrm{Cu/Cu_2O}:&\quad \tfrac12(93+130-66-70)=43.5,\\
\mathrm{Cu_2O/CuO}:&\quad \tfrac12(86+130-93-70)=26.5 .
\end{align}
Multiplied by $-25\ \mathrm{K}/F$ they give $-11$ and $-7$ mV. The total shifts are $-56$ and $-52$ mV. Most of this comes from holding the pH at 9. An alkaline bath usually becomes less alkaline on warming: an ammonia buffer, with an ionization enthalpy near 52 kJ/mol, falls to about pH 8.3 at 323 K, and the shifts then shrink to about $-10$ and $-6$ mV.

\textit{Other corrections.} A fresh hydroxide lying a rough 10 kJ/mol above CuO, formed in its place, raises the upper boundary at pH 9 by $10/96.485=0.104$ V. If $10^{-4}$ is read as a molality in a solution of ionic strength 0.1 mol/kg, the Davies equation gives Cu$^{2+}$ an activity coefficient of 0.37 and lowers the Cu/Cu$^{2+}$ boundary by 13 mV; this boundary exists only in the acidic bath, below pH 4.19 (4.4 with this correction), and not at pH 9. An error of 5 kJ/mol in $\mu^\circ$ of Cu$_2$O moves the Cu/Cu$_2$O boundary by $5/(2\times96.485)=0.026$ V.

\textit{Reading for practice.} Copper polishing slurries span acidic to mildly alkaline pH and usually contain an oxidizer, a complexing agent and a corrosion inhibitor. The pH values used here lie in that range; the dissolved activity is a round choice. Of the effects estimated here, complexing by ammonia matters most at pH 9: it moves the lower boundary by 0.15 V and, more importantly, replaces solid Cu$_2$O, and with the constants used here also CuO, by soluble ions, whereas the other corrections shift boundaries by 0.01 to 0.1 V. The hull construction survives, provided the free ligand concentration is held fixed and the complexes are entered as points. It remains an equilibrium statement: it says which species has the lowest energy, and not how fast an oxide film grows or whether it protects the metal.

\section*{Numbers as computed}
\begin{verbatim}
Random diagrams tested: 300; states off hull: 1274
T = 298.15 K; dissolved activity a = 1e-04; k = 0.05916 V per pH
Rough input mu (kJ/mol): Cu 0, Cu+ 50, Cu2+ 65, Cu2O -150, CuO -130, H2O -240
pH 3: y (V): Cu 0.0000, Cu+ 0.2816, Cu2+ 0.4370, Cu2O 0.2889, CuO 0.7851
  hull vertices: Cu, Cu2+
  edge slopes (V vs SHE): 0.2185
  boundaries from scan (V vs SHE): 0.2185
  water window (V vs SHE): -0.177 to 1.066
pH 5: y (V): Cu 0.0000, Cu+ 0.2816, Cu2+ 0.4370, Cu2O 0.1706, CuO 0.5485
  hull vertices: Cu, Cu2O, Cu2+
  edge slopes (V vs SHE): 0.1706, 0.2664
  boundaries from scan (V vs SHE): 0.1706, 0.2664
  water window (V vs SHE): -0.296 to 0.948
pH 9: y (V): Cu 0.0000, Cu+ 0.2816, Cu2+ 0.4370, Cu2O -0.0660, CuO 0.0752
  hull vertices: Cu, Cu2O, CuO
  edge slopes (V vs SHE): -0.0660, 0.1412
  boundaries from scan (V vs SHE): -0.0660, 0.1412
  water window (V vs SHE): -0.532 to 0.711
pH 3 step potentials 0/+1 and +1/+2 (V): 0.2816, 0.1555
Height of Cu+ above hull at pH 3: 0.0631 V
Cu+ activity beside Cu and Cu2+: mass action 8.593e-06, height formula 8.593e-06
Cu2O joins hull at pH 4.190, E = 0.2185 V vs SHE
CuO replaces Cu2+ (vertical line) at pH 5.942
Cu2O/Cu2+ boundary: dE/dpH scan 0.05916, formula 0.05916 V per pH
Neglected effects, rough sizes:
  ammonia: total 0.1 mol/L, free 0.050 mol/L, pKa 9
  rough stability constants: Cu(I) 1e+11, Cu(II) 1e+13
  ordinates lowered by (V): Cu(I) 0.497, Cu(II) 0.461
  pH 9 vertices with ammonia: Cu, Cu(NH3)2+, Cu(NH3)4 2+
  pH 9 slopes with ammonia (V vs SHE): -0.215, 0.191
  pad at 323.15 K, pH 9: edge shifts (mV): -55.9, -51.5
  fresh hydroxide, 10 kJ/mol above CuO, pH 9: edge shifts (mV): 0.0, 103.6
  Davies, ionic strength 0.1 mol/kg: Cu2+ coefficient 0.372, Cu/Cu2+ edge -12.7 mV
  5 kJ/mol error in mu(Cu2O): Cu/Cu2O edge 25.9 mV
\end{verbatim}
